# Charge centroid at (110) fin sidewalls: wide and thin sections

An undoped silicon fin has (110) sidewalls, both gated alike. One section is 40 nm wide, another is thinned to 2 nm. Each sidewall induces $N_{inv}$ = 5 × 10¹² cm⁻² electrons per area; the depletion charge per area is $qN_{dep}$, here with $N_{dep}=0$. SI units are used, $q>0$, and $x$ is the distance from a sidewall.

The model has infinite barriers, no image or exchange terms, and all electrons in the lowest subband of the ellipsoidal [100] and [010] valleys. Along the [110] normal,

$$\frac1m=\frac12\left(\frac1{m_l}+\frac1{m_t}\right).$$

The assumed masses $m_l$ = 0.9 $m_e$ and $m_t$ = 0.2 $m_e$ give $m$ = 0.327 $m_e$. The relative permittivity is 11.7 for silicon (compiled value, Ioffe Institute) and an assumed 3.9 for the oxide.

## Wrong attempt: the thin section

**This attempt is wrong.** Take

$$\psi=\sqrt{b^3/2}\;x\,e^{-bx/2},\qquad \int_0^\infty\psi^2dx=1 .$$

Its centroid is $3/b$. With the energy-minimising $b$ derived below, $3/b$ = 2.70 nm, and the added oxide thickness is 0.900 nm.

**Symptom.** The centroid lies beyond the opposite sidewall, at 2 nm. The trial function places a fraction 0.617 of the electrons outside the silicon.

**Faulty line.** The normalisation runs to infinity, although $\psi$ must vanish at $x=W$.

## Mended derivation

**Wide section.** Treat each sidewall as the surface of a half-space, with the depletion charge lying deeper than the electrons. The fraction of electrons beyond $x$ is

$$S(x)=e^{-bx}\left(1+bx+\tfrac12b^2x^2\right),$$

and the field magnitude is $q(N_{dep}+N_{inv}S)/\varepsilon_{si}$. Integrating the field energy density, dropping the part independent of $b$ and dividing by $N_{inv}$ leaves

$$\frac{q^2}{\varepsilon_{si}}\left(N_{dep}\int_0^\infty S\,dx+\frac{N_{inv}}2\int_0^\infty S^2dx\right),$$

where the integrals are $3/b$ and $33/(16b)$. Adding the kinetic energy gives the energy per electron:

$$E(b)=\frac{\hbar^2b^2}{8m}+\frac{3q^2}{\varepsilon_{si}b}\left(N_{dep}+\frac{11}{32}N_{inv}\right).$$

Setting $dE/db=0$ yields

$$b^3=\frac{12mq^2}{\varepsilon_{si}\hbar^2}\left(N_{dep}+\frac{11}{32}N_{inv}\right).$$

Since $E''>0$ for $b>0$, this is the minimum.

The inversion charge causes a potential drop $qN_{inv}x_c/\varepsilon_{si}$ in the silicon, where $x_c$ is its centroid. An oxide layer of thickness $\Delta t$ carrying the same charge drops $qN_{inv}\Delta t/\varepsilon_{ox}$. Equating them,

$$\Delta t=\frac{\varepsilon_{ox}}{\varepsilon_{si}}x_c=\frac{\varepsilon_{ox}}{\varepsilon_{si}}\frac3b .$$

In the wide section this gives $\Delta t$ = 0.900 nm. The fraction of each layer beyond the mid-plane is 6.1 × 10⁻⁸, so the half-space treatment is consistent there.

**Thin section.** Now impose both walls. In a flat well the ground state is $\psi=\sqrt{2/W}\sin(\pi x/W)$. By symmetry, each gate balances the electrons in its own half, so $x_c$ is their mean distance from the nearer sidewall:

$$x_c=\frac4W\int_0^{W/2}x\sin^2\frac{\pi x}{W}\,dx=W\left(\frac14+\frac1{\pi^2}\right).$$

This gives $x_c$ = 0.703 nm and $\Delta t$ = 0.234 nm.

The flat-well premise can be checked. The sine density bends the potential energy by $U=q^2N_{inv}x_c/\varepsilon_{si}$ = 54.3 meV between wall and mid-plane. The next level of equal parity lies $4\pi^2\hbar^2/(mW^2)$ = 2300 meV higher. Measured from the middle of its range, the bending is at most $U/2$ in magnitude, so the first-order admixture amplitude of that level is at most 0.012.

## Size of the error

| Section | Single-surface $\Delta t$ (nm) | Mended $\Delta t$ (nm) |
|---|---:|---:|
| Wide | 0.900 | 0.900 |
| Thin | 0.900 | 0.234 |

In the thin section the slip overstates the added oxide thickness by 0.666 nm, a factor of 3.84. In the wide section the single-surface result stands.